# Local X2C decoupling in HI: simplifying hydrogen and the cost along the bond

## Problem

Hydrogen iodide is treated by restricted Hartree–Fock theory with a spin-free one-electron exact two-component (X2C) Hamiltonian. The nuclei are points, the electron repulsion is the untransformed Coulomb operator, and spin–orbit coupling is omitted. Atomic units are used in the derivations, bond lengths are in Å, and energy errors are in microhartree (μEh).

**The Hamiltonian.** With the rest energy removed, the Dirac equations for the large component $\varphi$ and the small component $\eta$ are
$$V\varphi+c\,\sigma\!\cdot\!p\,\eta=E\varphi,\qquad c\,\sigma\!\cdot\!p\,\varphi+(V-2c^2)\eta=E\eta .$$
Write $\eta=\sigma\!\cdot\!p\,\chi/(2c)$ and multiply the second equation by $\sigma\!\cdot\!p/(2c)$. Since $(\sigma\!\cdot\!p)^2=p^2=2T$,
$$V\varphi+T\chi=E\varphi,\qquad T\varphi+\Big(\frac{W}{4c^2}-T\Big)\chi=E\,\frac{T}{2c^2}\,\chi .$$
Here $W=\sigma\!\cdot\!p\,V\,\sigma\!\cdot\!p$, of which the spin-free part $p\cdot Vp$ is kept. In a basis with overlap matrix $S$, each positive-energy solution has coefficient vectors $a$ for $\varphi$ and $b$ for $\chi$. The matrix $X$ is defined by $b=Xa$ for all of them. Inserting $b=Xa$ into the energy expression and into the norm gives
$$L(X)=V+TX+X^\dagger T+X^\dagger\Big(\frac{W}{4c^2}-T\Big)X,\qquad \tilde S(X)=S+\frac{X^\dagger TX}{2c^2}.$$
The Hamiltonian used with the ordinary overlap $S$ is $h=R^\dagger LR$, where $R$ must satisfy $R^\dagger\tilde SR=S$.

**The approximations.** The reference takes $X$ from the whole molecule. All the schemes below take the iodine block of $X$ from the isolated one-electron iodine problem and set the I–H blocks of $X$ to zero.

- A: $X_H$ comes from the hydrogen atom; $R$ is computed for the molecule.
- B: $X_H=1$; $R$ is computed for the molecule.
- C: $X_H=1$ and $R_H=1$, with the atomic $R$ on iodine.
- D: as B, but the H–H block of $h$ is the non-relativistic $T+V$.
- E: as B, but both the H–H and the I–H blocks are $T+V$.

As $c\to\infty$, $X$ and $R$ both tend to 1 and $W/4c^2$ vanishes. C takes this limit in the transformation on hydrogen but keeps $W$; D and E take it in blocks of the Hamiltonian.

**Questions.** (a) Estimate the energy error of each treatment of hydrogen near 1.6 Å. (b) Find what each treatment does to the levels, and compute the Hartree–Fock error between 1.3 and 2.4 Å. (c) Where does the estimate hold, and which treatment may be used for the bond?

## First estimate by scaling

Assign one electron to hydrogen, with $\langle T\rangle=1/2$. At 1.6 Å the bare iodine nucleus produces the potential $V_0=-17.53$ Eh at the proton. This bare value is the relevant one, because $X$ and $h$ contain no electron repulsion. With $c=137.036$, $2c^2=3.756\times10^4$.

**Schemes A and B.** The second Dirac equation gives $\eta=c\,\sigma\!\cdot\!p\,\varphi/(2c^2+E-V)$, so
$$\sigma\!\cdot\!p\,\chi=\frac{\sigma\!\cdot\!p\,\varphi}{1+(E-V)/2c^2}.$$
Hence $X-1$ is of order $(V-E)/2c^2$. A uniform potential shifts $E$ and $V$ equally and cancels. What a hydrogen function feels is the variation of the iodine potential across about 1 bohr. With $R=53/17.53=3.02$ bohr this is $17.53/3.02=5.8$ Eh, so
$$\delta X\sim\frac{5.8}{3.756\times10^4}=1.5\times10^{-4}.$$

To turn this into an energy, let $v$ be an exact solution of $(D-EM)v=0$, where $D$ is the Dirac matrix and $M$ its metric. Adding an error $d$ to $v$ changes the energy quotient by $d^\dagger(D-EM)d$ divided by the norm, because the terms linear in $d$ vanish. For $d=(0,\delta X\,a)$ the largest part of the lower block is $-T$. The error is therefore of order
$$-\langle T\rangle\,\delta X^2\sim-\tfrac12(1.5\times10^{-4})^2\ \text{Eh}\approx-0.01\ \mu\text{Eh}.$$
Both schemes miss the iodine field in $X_H$, so the estimate is the same for both.

**Scheme C.** The small component carries a fraction $\langle T\rangle/2c^2=1.33\times10^{-5}$ of the norm. Omitting the renormalisation counts this fraction of the electron's energy, about $-17.53-0.50=-18.03$ Eh, once too often. The error is $-18.03\times1.33\times10^{-5}$ Eh $\approx-240$ μEh.

**Schemes D and E.** If only hydrogen's own relativistic correction is lost, the error is its negative. The Dirac 1s energy of hydrogen is
$$c^2\left(\sqrt{1-c^{-2}}-1\right)=-\frac12-\frac1{8c^2}-\dots,$$
so the estimate is $+1/(8c^2)=+6.7$ μEh for both.

## Solution

### Renormalisation and the levels

Put $G=S^{-1/2}\tilde SS^{-1/2}$ and choose $R=S^{-1/2}G^{-1/2}S^{1/2}$. Since $\tilde S=S^{1/2}GS^{1/2}$,
$$R^\dagger\tilde SR=S^{1/2}G^{-1/2}\,G\,G^{-1/2}S^{1/2}=S,$$
as required. The eigenvalues of $h$ are then those of $La=\mu\tilde Sa$: they belong to the Dirac matrix restricted to the $n$-dimensional space of vectors $(a,Xa)$.

This holds for any trial $X$ and has two consequences. First, the $k$-th largest eigenvalue of a symmetric problem is the maximum, over $k$-dimensional subspaces, of the smallest energy quotient in the subspace. Restricting the available subspaces can only lower this maximum. The $n$ largest Dirac eigenvalues are the positive-energy levels $\varepsilon_k$, so $\mu_k\le\varepsilon_k$.

Second, let $P$ and $Q$ hold the orthonormal positive- and negative-energy eigenvectors, with diagonal energy matrices $E_+$ and $E_-$. A slightly wrong $X$ spans $P+Q\delta$, with $\delta$ linear in $\delta X$. Because $P^\dagger DQ=0$, the restricted matrix and its metric are
$$E_++\delta^\dagger E_-\delta,\qquad 1+\delta^\dagger\delta .$$
Neither has a linear term, so the error of the levels is quadratic in $\delta X$. For a one-electron iodine ion, halving the error of $X$ divides the 1s error by 3.89, close to the leading-order value 4.

The Hartree–Fock energy has neither property in general. A linear change of $X$ may rotate the eigenvectors of $h$ while leaving its eigenvalues unchanged to first order. The untransformed repulsion does not rotate with them, so the total energy can have a linear error of either sign.

### The hydrogen atom with $X=1$

For $X=1$,
$$L=V+T+T+\frac{W}{4c^2}-T=T+V+\frac{W}{4c^2},\qquad\tilde S=S+\frac{T}{2c^2}.$$
The non-relativistic orbital $e^{-r}/\sqrt\pi$ has a gradient equal in magnitude to itself. Therefore $\langle W\rangle=-\langle1/r\rangle=-1$, and $\langle T\rangle=1/2$. First-order perturbation theory gives
$$E=\frac{-\frac12-\frac1{4c^2}}{1+\frac1{4c^2}}\approx-\frac12-\frac1{4c^2}+\frac1{8c^2}=-\frac12-\frac1{8c^2}.$$
This is correct through order $c^{-2}$. With $R=1$ the denominator is missing and the shift is $-1/(4c^2)$, twice the right value. The computed shifts are −6.657 and −13.314 μEh. The remaining error of the renormalised form is −0.44 nanohartree, and it grows by a factor of 16.1 when $c$ is halved from $c/2.5$ to $c/5$, as expected for an error of order $c^{-4}$.

### The field of the neighbour

A uniform potential $V_0$ adds $V_0S$ to $V$ and $p\cdot V_0p=2V_0T$ to $W$. For $X=1$,
$$L\to L+V_0S+\frac{2V_0T}{4c^2}=L+V_0\Big(S+\frac{T}{2c^2}\Big)=L+V_0\tilde S .$$
With renormalisation every level moves by $V_0$, as it must. With $R=1$ the metric is $S$, and to first order an excess $V_0\langle T\rangle/2c^2$ remains. For $V_0=-17.53$ Eh and a hydrogen atom it is −233 μEh, about 35 times hydrogen's own relativistic shift.

### Where $X=1$ collapses

For a normalised s Gaussian $e^{-ar^2}$ centred on a nucleus of charge $Z$, $\langle r^2\rangle=3/(4a)$ and $\langle r\rangle=2/\sqrt{2\pi a}$. Its gradient has magnitude $2ar$ times the function, so
$$\langle T\rangle=\tfrac12\,4a^2\langle r^2\rangle=\frac{3a}{2},\qquad\frac{\langle W\rangle}{4c^2}=-\frac{4Za^2\langle r\rangle}{4c^2}=-\frac{2Za^{3/2}}{\sqrt{2\pi}\,c^2}.$$
The second grows faster with $a$. Their sum vanishes when $\sqrt a=3\sqrt{2\pi}\,c^2/(4Z)$, that is, at
$$a=\frac{9\pi}{8}\frac{c^4}{Z^2}.$$
The term $\langle V\rangle$, which grows as $\sqrt a$, has been neglected. The threshold is $1.2\times10^9$ bohr⁻² for hydrogen, far above the exponents used here, and about $4.4\times10^5$ bohr⁻² for iodine, where keeping $\langle V\rangle$ would lower it to $3.6\times10^5$ bohr⁻². The iodine basis exceeds both values. Setting $X=1$ on iodine puts its lowest one-electron level at −20 654 Eh instead of −1461 Eh. The substitution is thus confined to the light atom, and to basis sets without extremely tight functions.

### The Hartree–Fock error

Let $\delta h$ be the difference between a scheme's $h$ and the reference, and let $D_{\rm ref}$ and $D_{\rm s}$ be the two converged density matrices. The overlap and the repulsion are common to both calculations, so each density is a legitimate trial density for the other. The variational principle, applied once to each energy, gives
$$\mathrm{Tr}(D_{\rm s}\,\delta h)\le\Delta E\le\mathrm{Tr}(D_{\rm ref}\,\delta h).$$
The right-hand side is the first-order error and splits into I–I, I–H and H–H parts. The difference between $\Delta E$ and this value is the relaxation of the orbitals.

The uncontracted basis has 17s 11p 7d functions on iodine and 6s 1p on hydrogen. The self-consistent errors relative to the molecular-$X$ reference, in μEh, are:

| $R$ (Å) | A and B | C | D | E |
|---|---|---|---|---|
| 1.3 | −2.2 | −487 | 9.4 | −559 |
| 1.5 | −1.5 | −327 | 8.0 | −115 |
| 1.6 | −1.2 | −275 | 7.1 | −34 |
| 1.7 | −1.0 | −235 | 6.4 | 7.9 |
| 2.4 | −0.3 | −109 | 3.8 | 34 |

A and B differ by at most 0.002 μEh, which is near the convergence limit of the calculation.

An error that is constant along the bond would not alter its length. For C, the slope of the error between 1.5 and 1.7 Å is $(-235+327)/0.2\approx460$ μEh/Å. The reference energies at 1.5, 1.6 and 1.7 Å give the curvature
$$k=\frac{(-7109.41955)-2(-7109.42406)+(-7109.42050)}{0.1^2}=0.807\ \text{Eh/Å}^2 .$$
To first order the minimum moves by minus the slope divided by $k$, or $-5.7\times10^{-4}$ Å. Comparing the vertices of the two parabolas gives $-5.6\times10^{-4}$ Å. The same comparison gives $-3\times10^{-6}$ Å for A and B, $+1.0\times10^{-5}$ Å for D and $-7.4\times10^{-4}$ Å for E.

## Comparison

At 1.6 Å the estimates and results, in μEh, are:

| Scheme | Estimate | Computed |
|---|---|---|
| A, B | −0.01 | −1.2 |
| C | −240 | −275 |
| D | +6.7 | +7.1 |
| E | +6.7 | −34 |

**A and B.** In this basis the estimate is too small by a factor of about 100. The H–H part of the first-order error, −0.02 μEh, is of the estimated size, but this does not confirm the argument. The estimate ignored the I–H blocks of $X$, through which a hydrogen function generates small component on iodine. It also assumed an error quadratic in $\delta X$, whereas the Hartree–Fock energy can have a linear one. The I–H part is −1.2 μEh and supplies nearly all of the error. Schemes A and B share it, and replacing the atomic $X_H$ by 1 adds nothing visible. It comes from making $X$ local: zeroing only the block of the molecular $X$ that gives a hydrogen function small component on iodine already yields −1.15 μEh. Scaling $\delta X$ splits the first-order error into about −0.7 μEh linear and −0.45 μEh quadratic in $\delta X$, while the occupied one-electron levels together move by only −0.04 μEh.

**C.** The size is right at 1.6 Å. The H–H part is −209 μEh. Evaluating $V_0\langle T\rangle/2c^2$ with the molecular density on hydrogen gives −198 μEh, so the uniform-field argument accounts for most of it. The I–H part adds −66 μEh. The distance dependence is not reproduced: with $V_0\propto1/R$ the estimate runs from −294 μEh at 1.3 Å to −162 μEh at 2.4 Å, whereas the computed error runs from −487 to −109 μEh.

**D.** The estimate gives the right sign and order of magnitude, but its closeness to the computed value at 1.6 Å is partly fortuitous. The H–H part of the first-order error, which at this distance and in this basis combines hydrogen's own correction in the molecular density (+9.7 μEh) with a contribution of opposite sign due to iodine (−1.3 μEh), is +8.3 μEh, and it is offset by the −1.2 μEh I–H part inherited from B. The computed error merely passes through 6.7 μEh between 1.6 and 1.7 Å; it is not a constant atomic contribution. It falls from 9.4 to 3.8 μEh over the range, which is why the bond length changes slightly.

**E.** The estimate fails in size and sign. The I–H block is not a property of the light atom: its relativistic part acts on iodine functions too, and for the one-electron iodine 1s level that correction is −57 Eh. Even a small mismatch between the I–I and I–H blocks can therefore matter. At 1.6 Å the first-order error is $0.1+122.7+8.3=+131$ μEh, while the self-consistent error is −34 μEh, so relaxation contributes −165 μEh. A plausible but untested reading is that the mismatch creates a spurious coupling between hydrogen functions and iodine core orbitals. In this basis the error passes through zero between 1.6 and 1.7 Å, so a single calculation near there would make the scheme look accurate; its spread over the five distances is 592 μEh.

For this bond, $X_H=1$ may be used if the metric is renormalised for the molecule: it reproduces the atomic $X_H$ to a few thousandths of a μEh, and the error left by the local $X$ is a few μEh, with a spread of 1.9 μEh in this basis. Of the two schemes that put $T+V$ into blocks of the Hamiltonian, D is the better one in this basis, with a spread of 5.6 μEh against 592 μEh for E.

These figures measure the local approximation within one model and one basis. The errors depend on the hydrogen basis, so neither their values nor their ratios to the estimates should be carried over to other basis sets. For example, take a larger hydrogen basis (8s 3p 1d, with s exponents $0.04\times2.8^k$ for $k=0,\dots,7$, p exponents 0.2, 0.6 and 1.8, and d exponent 1.0 bohr⁻²). The self-consistent errors at 1.6 Å become +1.1 μEh for B, +7.5 μEh for D and about −3150 μEh for E, and E reaches about −18 100 μEh at 1.3 Å. The first-order error of B is then +7.3, +2.0 and −0.2 μEh at 1.3, 1.6 and 2.4 Å, that of D is +7.5, +8.4 and +3.7 μEh, and A and B still agree within 0.003 μEh. The sign and spread for A and B and the size for E are thus not converged with the basis. The figures also do not include the errors due to the small basis, missing electron correlation, missing spin–orbit coupling or the untransformed repulsion. The numerical check checks the level bounds and the atomic and molecular decoupling at 1.6 Å, and the variational bracket at every distance.

## Numbers as computed

```
speed of light = 137.035999 a.u.
one-electron H, 1s relativistic shift: exact Dirac -6.656595e-06, full X -6.656207e-06 Eh
one-electron I, 1s relativistic shift: exact Dirac -5.686117e+01, full X -5.685312e+01 Eh
H atom non-relativistic energy in basis = -0.4999996 Eh
H atom shift, X=1 renormalised = -6.6566 microEh
H atom shift, X=1 with R=1     = -13.3136 microEh
H atom error of renormalised X=1 = -0.439 nanoEh
error growth when c is halved: non-relativistic 4.002, renormalised X=1 16.13
uniform potential V0 = -17.5290 Eh: spurious H shift with R=1 = -233.49 microEh
critical s exponent for X=1: H 1.246e+09, Z=53 4.437e+05 bohr^-2
1s error ratio when the error of X is halved = 3.894
lowest one-electron level of I in HI basis: full X -1461.12, X=1 -20653.6 Eh
HI basis functions: I 85, H 9
R/angstrom  E_ref/Eh        errors of A, B, C, D, E in microEh
 1.3  -7109.365469  -2.175  -2.173  -487.242  9.399  -558.595
 1.5  -7109.419548  -1.462  -1.460  -326.828  8.018  -114.802
 1.6  -7109.424058  -1.220  -1.219  -275.085  7.137  -34.298
 1.7  -7109.420496  -1.018  -1.017  -234.538  6.377  7.917
 2.4  -7109.328936  -0.291  -0.291  -108.644  3.835  33.878
at 1.6 angstrom: non-relativistic energy = -6915.529987 Eh, relativistic shift = -193.8941 Eh
numerical floor of the 27 lowest levels = 0.00004 microEh
first-order error at 1.6 angstrom by block, microEh: I-I, I-H, H-H
  A: 0.056, -1.202, -0.023
  B: 0.056, -1.199, -0.025
  C: 1.242, -66.497, -209.490
  D: 0.056, -1.199, 8.340
  E: 0.056, 122.712, 8.340
uniform-field estimate of the H-H part of C = -198.490 microEh
reference bond length from parabola = 1.6059 angstrom
scheme: spread of error (microEh), bond-length shift (1e-6 angstrom)
  A: 1.884, -2.72
  B: 1.883, -2.72
  C: 378.597, -564.39
  D: 5.564, 10.08
  E: 592.473, -735.88
```
